# Why D3 zero damping repels at short range and Becke-Johnson damping does not: a numerical check

```python
"""Short-range force of the DFT-D3 pair dispersion energy.

Result under test, for fixed C6, C8 > 0:
  zero damping  E = -sum s_n C_n r^-n / (1 + 6 (a_n/r)^alpha_n)
      has E(0) = 0 and a repulsive force inside a turning point;
  BJ damping    E = -sum s_n C_n / (r^n + f^n)
      is attractive for all r > 0, with E(0) = -sum s_n C_n / f^n.
r: distance (nm); E: energy (meV); force = -dE/dr, positive = repulsive.
a_n, f: damping radii; alpha_n: steepness; s_n: scale factors.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf
from pyscf import gto, scf

# Round model parameters, roughly those of a pair of saturated carbon atoms
C6, C8 = 0.012, 0.001            # meV nm^6, meV nm^8
S6, S8 = 1.0, 0.75
R0_ZERO, SR6, SR8 = 0.29, 1.2, 1.0
A1, A2 = 0.43, 0.235             # dimensionless, nm
A6, A8 = SR6 * R0_ZERO, SR8 * R0_ZERO
R0_BJ = np.sqrt(C8 / C6)
F_BJ = A1 * R0_BJ + A2
PN = const.e * 1e-3 / 1e-9 / 1e-12    # pN per (meV/nm)
HARTREE_MEV = const.physical_constants["Hartree energy in eV"][0] * 1e3
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9


def zero_term(r, strength, n, a, alpha):
    return -strength * r**(-n) / (1 + 6 * (a / r)**alpha)


def e_zero(r):
    return (zero_term(r, S6 * C6, 6, A6, 14)
            + zero_term(r, S8 * C8, 8, A8, 16))


def e_bj(r):
    return -S6 * C6 / (r**6 + F_BJ**6) - S8 * C8 / (r**8 + F_BJ**8)


def force(energy, r):
    """Minus the derivative, by a complex step (no subtraction error)."""
    step = 1e-12
    return -np.imag(energy(r + 1j * step)) / step


# Closed-form forces against derivatives of the defining energies
def zero_force_formula(r):
    total = 0.0
    for strength, n, a, alpha in ((S6*C6, 6, A6, 14), (S8*C8, 8, A8, 16)):
        top = n * r**alpha - 6 * (alpha - n) * a**alpha
        total -= (strength * r**(alpha - n - 1) * top
                  / (r**alpha + 6 * a**alpha)**2)
    return total


def bj_force_formula(r):
    return -sum(n * c * r**(n - 1) / (r**n + F_BJ**n)**2
                for n, c in ((6, S6 * C6), (8, S8 * C8)))


for r in (0.1, 0.25, 0.31, 0.5, 0.9):
    assert np.isclose(force(e_zero, r), zero_force_formula(r), rtol=1e-8)
    assert np.isclose(force(e_bj, r), bj_force_formula(r), rtol=1e-8)


# Turning point of one damped term, found from its force, for any steepness
def turning_point(n, a, alpha):
    return brentq(lambda r: force(
        lambda x: zero_term(x, 1.0, n, a, alpha), r), 0.2*a, 3*a, xtol=1e-13)


for n, a, alpha in ((6, A6, 14), (8, A8, 16), (6, A6, 7), (6, A6, 6.1)):
    formula = a * (6 * (alpha - n) / n)**(1 / alpha)
    assert np.isclose(turning_point(n, a, alpha), formula, rtol=1e-7)
r6_turn, r8_turn = turning_point(6, A6, 14), turning_point(8, A8, 16)

# Signs of the summed forces over a wide range of distance
grid = np.linspace(0.02, 2.0, 8000)
fz, fb = force(e_zero, grid), force(e_bj, grid)
assert np.count_nonzero(np.diff(np.sign(fz))) == 1
assert np.all(fz[grid < r8_turn] > 0) and np.all(fz[grid > r6_turn] < 0)
assert np.all(fb < 0)
r_min = brentq(lambda r: force(e_zero, r), r8_turn, r6_turn, xtol=1e-13)

# The repulsion criterion: logarithmic slope of the damping factor exceeds n
for r in (0.9 * r6_turn, 1.1 * r6_turn):
    def log_damping(x):
        return -np.log(1 + 6 * (A6 / np.exp(x))**14)
    log_slope = (log_damping(np.log(r)+1e-5)-log_damping(np.log(r)-1e-5))/2e-5
    term_force = force(lambda x: zero_term(x, C6, 6, A6, 14), r)
    assert (log_slope > 6) == (term_force > 0)

# Steepness equal to n: the same family has no repulsive zone left
equal_force = force(lambda x: zero_term(x, C6, 6, A6, 6), grid)
assert np.all(equal_force < 0)
equal_radius = 6**(1 / 6) * A6
assert np.allclose(zero_term(grid, C6, 6, A6, 6),
                   -C6 / (grid**6 + equal_radius**6), rtol=1e-10)

# Limits near the origin
k_zero = S6*C6 / (6 * A6**14) + S8*C8 / (6 * A8**16)
assert np.isclose(force(e_zero, 0.02), 8 * k_zero * 0.02**7, rtol=1e-6)
assert np.isclose(force(e_bj, 0.002),
                  -6 * S6 * C6 * 0.002**5 / F_BJ**12, rtol=1e-3)
e_bj_origin = -S6 * C6 / F_BJ**6 - S8 * C8 / F_BJ**8
assert abs(e_zero(0.01)) < 1e-8
assert np.isclose(e_bj(0.001), e_bj_origin, rtol=1e-8)


# Work done by the force over all distances
def total_work(energy):
    edges = (0.0, 0.2, r_min, 0.6, 2.0, np.inf)
    return sum(quad(lambda r: force(energy, r), lo, hi, epsabs=1e-10)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


work_zero, work_bj = total_work(e_zero), total_work(e_bj)
assert abs(work_zero) < 1e-6
assert np.isclose(work_bj, e_bj_origin, rtol=1e-6)

peak_zero = minimize_scalar(lambda r: -force(e_zero, r),
                            bounds=(0.1, r_min), method="bounded").x
peak_bj = minimize_scalar(lambda r: force(e_bj, r),
                          bounds=(0.1, 0.8), method="bounded").x


# Two oscillators with Gaussian-spread dipoles; lengths in units of the spread
POL, OMEGA = 0.01, 1.0


def coulomb_smeared(v):
    d = np.linalg.norm(v)
    return erf(d) / d


def oscillator_energy(distance):
    """Zero-point energy shift from the coupled normal modes."""
    h, centre, unit = 1e-3, np.array([0.0, 0.0, distance]), np.eye(3)
    tensor = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            tensor[i, j] = sum(
                p * q * coulomb_smeared(centre + h*(p*unit[i] + q*unit[j]))
                for p in (1, -1) for q in (1, -1)) / (4 * h * h)
    matrix = OMEGA**2 * np.block([[np.eye(3), POL * tensor],
                                  [POL * tensor, np.eye(3)]])
    return 0.5 * np.sum(np.sqrt(np.linalg.eigvalsh(matrix))) - 3 * OMEGA


c6_osc = 0.75 * POL**2 * OMEGA
x = 0.7
transverse = (2 / np.sqrt(np.pi) * x * np.exp(-x*x) - erf(x)) / x**3
longitudinal = -2 * transverse - 4 / np.sqrt(np.pi) * np.exp(-x*x)
second_order = -POL**2 * OMEGA * (2*transverse**2 + longitudinal**2) / 8
assert np.isclose(oscillator_energy(x), second_order, rtol=1e-3)
osc_origin = oscillator_energy(0.01) / c6_osc
assert np.isclose(osc_origin, -8 / (9 * np.pi), rtol=2e-3)
assert np.isclose(oscillator_energy(4.0), -c6_osc / 4.0**6, rtol=1e-3)
osc_scan = [oscillator_energy(d) for d in np.linspace(0.05, 4.0, 80)]
assert np.all(np.diff(osc_scan) > 0)

# Neglected effect: exchange repulsion of two rigid methane molecules
R_TEST, BOND = 0.30, 0.109
directions = [(0.0, 0.0, -1.0)] + [
    (np.sqrt(8)/3*np.cos(t), np.sqrt(8)/3*np.sin(t), 1/3)
    for t in (0, 2*np.pi/3, 4*np.pi/3)]
methane = [("C", np.zeros(3))] + [("H", BOND*np.array(d)) for d in directions]


def hf_energy(atoms):
    mol = gto.M(atom=[(s, tuple(10 * p)) for s, p in atoms],
                basis="6-31g**", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    value = mf.kernel()
    assert mf.converged
    return value * HARTREE_MEV


def hf_interaction(distance):
    """Counterpoise-corrected; inversion makes both molecules equivalent."""
    shift = np.array([0.0, 0.0, distance])
    partner = [(s, shift - p) for s, p in methane]
    ghosts = [("ghost-" + s, p) for s, p in partner]
    return hf_energy(methane + partner) - 2 * hf_energy(methane + ghosts)


dr = 0.002
e_plus, e_minus = hf_interaction(R_TEST + dr), hf_interaction(R_TEST - dr)
hf_force = -(e_plus - e_minus) / (2 * dr)
assert hf_force > force(e_zero, R_TEST) > 0
assert hf_force + force(e_bj, R_TEST) > 0

# Neglected effect: three-body dispersion, equilateral triangle
R_TRI = 0.40
c6_au = C6 / (HARTREE_MEV * BOHR_NM**6)
e_triple = c6_au**1.5 * (1 + 3/8) / (R_TRI / BOHR_NM)**9 * HARTREE_MEV
e_pairs = 3 * e_bj(R_TRI)

# Illustration: coefficients assumed to fall linearly with the bond count.
# D3 weights reference values instead; for saturated carbons they hardly fall,
# and the BJ force then stays attractive
COV_SUM, FALL = 0.15, 0.30


def bond_count(r):
    return 1 / (1 + np.exp(-16 * (4/3 * COV_SUM / r - 1)))


def e_bj_varying(r):
    return e_bj(r) * (1 - FALL * bond_count(r))


change_far = force(e_bj_varying, 0.30) / force(e_bj, 0.30) - 1
assert abs(change_far) < 0.05
assert force(e_bj_varying, 0.20) > 0 > force(e_bj, 0.20)

print(f"C6 = {C6} meV nm^6 = {c6_au:.1f} hartree bohr^6; C8 = {C8} meV nm^8")
print(f"s6 = {S6}, s8 = {S8} (both dampings)")
print(f"zero damping: R0 = {R0_ZERO} nm, s_r6 = {SR6}, s_r8 = {SR8}")
print(f"zero damping radii: a6 = {A6:.3f} nm, a8 = {A8:.3f} nm")
print(f"BJ: a1 = {A1}, a2 = {A2} nm, sqrt(C8/C6) = {R0_BJ:.4f} nm")
print(f"BJ damping radius f = {F_BJ:.4f} nm")
print(f"turning point / a6, n=6, alpha=14: {r6_turn/A6:.4f}")
print(f"turning point / a8, n=8, alpha=16: {r8_turn/A8:.4f}")
for alpha in (7, 6.1):
    ratio = turning_point(6, A6, alpha) / A6
    print(f"turning point / a6, n=6, alpha={alpha}: {ratio:.4f}")
print(f"turning points: n=6 {r6_turn:.4f} nm, n=8 {r8_turn:.4f} nm")
print(f"zero damping, summed: minimum at {r_min:.4f} nm")
print(f"zero damping, energy at minimum: {e_zero(r_min):.3f} meV")
print(f"zero damping, peak repulsion: {force(e_zero, peak_zero)*PN:.2f} pN"
      f" at {peak_zero:.4f} nm")
print(f"BJ, strongest attraction: {force(e_bj, peak_bj)*PN:.2f} pN"
      f" at {peak_bj:.4f} nm")
print(f"BJ energy at r = 0: {e_bj_origin:.3f} meV"
      f" = {e_bj_origin*1e-3*const.e*const.N_A/1e3:.3f} kJ/mol")
print(f"BJ r = 0 parts: n=6 {-S6*C6/F_BJ**6:.3f} meV,"
      f" n=8 {-S8*C8/F_BJ**8:.3f} meV")
print(f"work over all r: zero {abs(work_zero):.3f} meV, BJ {work_bj:.3f} meV")
print("r (nm) | E zero, E BJ (meV) | F zero, F BJ (pN)")
for r in (0.10, 0.20, 0.25, 0.30, 0.35, 0.40, 0.60, 1.00):
    print(f"{r:.2f} | {e_zero(r):.4f}, {e_bj(r):.4f} |"
          f" {force(e_zero, r)*PN:.4f}, {force(e_bj, r)*PN:.4f}")
print(f"oscillators, E(0) in C6/spread^6: {osc_origin:.4f}")
print(f"oscillators, E(r=spread) in C6/spread^6:"
      f" {oscillator_energy(1.0)/c6_osc:.4f}")
match = (-osc_origin)**(-1/6)
print(f"BJ radius giving the same E(0), in spreads: {match:.3f}")
print(f"that BJ form at r=spread, in C6/spread^6: {-1/(1+match**6):.4f}")
print(f"CH4 pair: C-H {BOND} nm, C-C {R_TEST:.2f} nm, HF/6-31G**")
print(f"CH4 pair HF interaction energy, mean of points either side: {(e_plus+e_minus)/2:.1f} meV")
print(f"CH4 pair HF force: {hf_force*PN:.1f} pN")
print(f"HF force / zero-damping pair repulsion:"
      f" {hf_force/force(e_zero, R_TEST):.1f}")
print(f"triangle side {R_TRI:.2f} nm: three-body {e_triple:.4f} meV,"
      f" three BJ pairs {e_pairs:.3f} meV")
print(f"three-body / pair energy, magnitude: {abs(e_triple/e_pairs)*100:.2f} %")
print(f"assumed coefficient fall on bonding {FALL*100:.0f} %,"
      f" covalent radius sum {COV_SUM} nm")
print(f"bond count: {bond_count(0.30):.4f} at 0.30 nm,"
      f" {bond_count(0.20):.4f} at 0.20 nm")
print(f"BJ force change from it at 0.30 nm: {change_far*100:.2f} %")
print(f"BJ force with it at 0.20 nm: {force(e_bj_varying, 0.20)*PN:.3f} pN")
print("verified")
```

Running it gives:

```
C6 = 0.012 meV nm^6 = 20.1 hartree bohr^6; C8 = 0.001 meV nm^8
s6 = 1.0, s8 = 0.75 (both dampings)
zero damping: R0 = 0.29 nm, s_r6 = 1.2, s_r8 = 1.0
zero damping radii: a6 = 0.348 nm, a8 = 0.290 nm
BJ: a1 = 0.43, a2 = 0.235 nm, sqrt(C8/C6) = 0.2887 nm
BJ damping radius f = 0.3591 nm
turning point / a6, n=6, alpha=14: 1.1601
turning point / a8, n=8, alpha=16: 1.1185
turning point / a6, n=6, alpha=7: 1.0000
turning point / a6, n=6, alpha=6.1: 0.6856
turning points: n=6 0.4037 nm, n=8 0.3244 nm
zero damping, summed: minimum at 0.3330 nm
zero damping, energy at minimum: -3.720 meV
zero damping, peak repulsion: 7.88 pN at 0.2907 nm
BJ, strongest attraction: -6.29 pN at 0.3440 nm
BJ energy at r = 0: -8.304 meV = -0.801 kJ/mol
BJ r = 0 parts: n=6 -5.593 meV, n=8 -2.710 meV
work over all r: zero 0.000 meV, BJ -8.304 meV
r (nm) | E zero, E BJ (meV) | F zero, F BJ (pN)
0.10 | -0.0006, -8.3011 | 0.0071, -0.0263
0.20 | -0.1412, -8.1169 | 0.9043, -0.9140
0.25 | -0.8303, -7.5907 | 4.1382, -2.6612
0.30 | -2.8835, -6.3657 | 7.4188, -5.1869
0.35 | -3.5682, -4.5066 | -2.4329, -6.2732
0.40 | -2.6860, -2.7273 | -3.0200, -4.8453
0.60 | -0.3011, -0.2898 | -0.5035, -0.4690
1.00 | -0.0127, -0.0127 | -0.0125, -0.0124
oscillators, E(0) in C6/spread^6: -0.2829
oscillators, E(r=spread) in C6/spread^6: -0.0610
BJ radius giving the same E(0), in spreads: 1.234
that BJ form at r=spread, in C6/spread^6: -0.2205
CH4 pair: C-H 0.109 nm, C-C 0.30 nm, HF/6-31G**
CH4 pair HF interaction energy, mean of points either side: 185.7 meV
CH4 pair HF force: 1015.8 pN
HF force / zero-damping pair repulsion: 136.9
triangle side 0.40 nm: three-body 0.0418 meV, three BJ pairs -8.182 meV
three-body / pair energy, magnitude: 0.51 %
assumed coefficient fall on bonding 30 %, covalent radius sum 0.15 nm
bond count: 0.0048 at 0.30 nm, 0.5000 at 0.20 nm
BJ force change from it at 0.30 nm: -1.15 %
BJ force with it at 0.20 nm: 7.026 pN
verified
```
